Step heating of a silicon wafer on a chilled chuck: thermal impedance by two routes

Setup and conventions

I take a silicon wafer of thickness L = 0.775 mm and diameter 300 mm, so its face area is A = 707 cm². At t = 0 a constant power P is switched on and enters the top face uniformly. The back face is held at the chuck temperature, the rim is adiabatic, and the whole wafer starts at the chuck temperature. I measure z downward from the heated face and write θ(z,t) for the temperature rise above the chuck. The thermal impedance is the rise of the heated face per unit power, Z(t) = θ(0,t)/P.

The conductivity k and the heat capacity per volume C are constants, and α = k/C is the diffusivity. The problem is then

∂θ/∂t = α ∂²θ/∂z² for 0 < z < L,
−k ∂θ/∂z = P/A at z = 0,
θ = 0 at z = L,
θ = 0 at t = 0.

No lateral coordinate appears, because a field depending on z alone satisfies the rim condition. It is also the one solution. The difference w of two solutions has no source, starts at zero, and has w ∂w/∂n = 0 on every face, where ∂/∂n is the normal derivative. Hence d/dt ∫w² dV = −2α ∫|∇w|² dV ≤ 0, and w stays zero.

The result I want to establish is

Z(t) = (L/(kA)) [1 − (8/π²) Σ exp(−n² t/τ₁)/n²], n = 1, 3, 5, …, with τ₁ = 4L²/(π²α).

Route one: subtract the steady state and expand the rest

Step 1. The steady profile with flux P/A at the top and zero rise at the back is (P/(kA))(L − z). I write

θ(z,t) = (P/(kA)) [L − z − v(z,t)].

Substitution leaves a source-free problem for v: ∂v/∂t = α ∂²v/∂z², ∂v/∂z = 0 at z = 0, v = 0 at z = L, and v(z,0) = L − z.

Step 2. I look for products v = f(z)g(t). The equation separates into f″ = −λf and g′ = −αλg. Multiplying the first by f and integrating by parts gives λ∫f² dz = ∫(f′)² dz, the boundary terms being zero. So λ ≥ 0, and λ = 0 would make f constant and hence zero at every z. I can therefore set λ = q² with q > 0.

The condition at z = 0 selects f = cos(qz). The condition at z = L requires cos(qL) = 0, so

qₙ = nπ/(2L), n = 1, 3, 5, …

The decay rate of each mode is αqₙ² = n²π²α/(4L²) = n²/τ₁. The slowest mode is n = 1, with time constant τ₁.

Step 3. These cosines can represent the initial profile. I extend L − z evenly about z = 0 and oddly about z = L. The extension is a triangle wave of period 4L, continuous and piecewise smooth, so its Fourier series converges to it at every point. The two symmetries leave just the cosines with odd n. On 0 < z < L they are mutually orthogonal, and each has ∫cos²(qₙz) dz = L/2.

Step 4. The coefficient of mode n is

bₙ = (2/L) ∫₀ᴸ (L − z) cos(qₙz) dz.

Integrating by parts, the boundary term vanishes at both ends, and the remaining integral is (1/qₙ)∫₀ᴸ sin(qₙz) dz = (1 − cos qₙL)/qₙ² = 1/qₙ². Thus

bₙ = 2/(Lqₙ²) = 8L/(π²n²).

Step 5. At the heated face every cosine equals 1, so

v(0,t) = (8L/π²) Σ exp(−n² t/τ₁)/n².

Putting this into θ(0,t)/P = (1/(kA))[L − v(0,t)] gives the stated Z(t). At t = 0 the Fourier series gives v(0,0) = L, so Z(0) = 0. As t → ∞ the sum vanishes and Z tends to L/(kA).

Route two: heat pulses, mirror images and Poisson summation

Here I use neither the steady profile nor a modal expansion. I first find the response to a short pulse and then add pulses.

Step 1. Let energy E be deposited at t = 0 on the top face of an infinitely thick body. Its insulated face acts as a mirror: the field is that of a plane source in unbounded material, with twice the strength, because half of the heat goes to each side. Hence

θ = (E/(CA)) exp(−z²/(4αt))/√(παt).

Integrating Cθ over the volume z > 0 returns E, which fixes the prefactor.

Step 2. For the finite wafer I place plane sources at z = 2mL for every integer m, with signs (−1)ᵐ. Reflection about z = 0 exchanges m and −m, whose signs agree, so the flux through the top vanishes after the pulse. Reflection about z = L exchanges m and 1 − m, whose signs are opposite, so θ = 0 there. Every source except m = 0 lies outside the wafer and adds no initial heat to it. At the heated face the rise per unit pulse energy is

h(t) = [1/(CA√(παt))] Σ (−1)ᵐ exp(−m²L²/(αt)), summed over all integers m.

Step 3. I set u = αt/L² and write (−1)ᵐ = exp(iπm). Poisson summation turns the sum over m into a sum of Fourier integrals labelled by an integer p:

∫ exp(−x²/u) exp(−iπ(2p − 1)x) dx = √(πu) exp(−π²(2p − 1)²u/4),

with x running from −∞ to ∞. The numbers 2p − 1 are all the odd integers, positive and negative. Since √(πu)/√(παt) = 1/L and π²u/4 = t/τ₁, pairing n with −n gives

h(t) = (2/(CAL)) Σ exp(−n² t/τ₁), n = 1, 3, 5, …

Step 4. Constant power is a succession of pulses of energy P dt′. By linearity and time invariance, Z(t) = ∫₀ᵗ h(t′) dt′. All terms of the odd-n series are positive, so monotone convergence allows integration term by term:

Z(t) = (2τ₁/(CAL)) Σ [1 − exp(−n² t/τ₁)]/n².

With τ₁ = 4L²/(π²α) and Cα = k, the prefactor becomes 8L/(π²kA).

Step 5. The sum of 1/n² over all positive integers is π²/6. The even terms contribute one quarter of it, so the odd terms contribute π²/8. Separating the constant part therefore gives

Z(t) = (L/(kA)) [1 − (8/π²) Σ exp(−n² t/τ₁)/n²],

which is the result of route one.

What the two forms tell me about short and long times

The image sum in h(t) equals 1 + 2Σ(−1)ᵐ exp(−m²L²/(αt)) over m ≥ 1. Its terms alternate and shrink, so it lies between 1 − 2exp(−L²/(αt)) and 1. Keeping the leading 1 and integrating gives

Z(t) ≈ (2/(kA)) √(αt/π),

with a relative error of at most 2exp(−L²/(αt)). The thickness has dropped out of this leading form.

For long times I use the modal series. The terms with n ≥ 3 add up to at most (π²/8 − 1) exp(−8t/τ₁) times the n = 1 term. Keeping n = 1, the fraction of the final rise still missing is (8/π²) exp(−t/τ₁). It falls to a chosen value g at

t_g = τ₁ ln[8/(π²g)].

The steady resistance is L/(kA) and the total heat capacity is CAL. Their product is L²/α, so τ₁ is 4/π² = 0.405 of that product.

Numbers for the wafer

For silicon I use k = 130 W/(m K), a compiled value (Ioffe Institute, temperature not stated). For the heat capacity per volume I assume C = 1.6 J/(cm³ K). The times below therefore belong to this model wafer. They give

α = 0.812 cm²/s,
L/(kA) = 8.43 × 10⁻⁵ K/W,
τ₁ = 3.00 ms.

For a power step of P = 5000 W, I sum the odd terms from n = 1 to 9:

t = 1 ms: Z/(L/(kA)) = 0.415, top-face rise 0.175 K
t = 3 ms: Z/(L/(kA)) = 0.702, top-face rise 0.296 K
t = 10 ms: Z/(L/(kA)) = 0.971, top-face rise 0.410 K
t → ∞: Z/(L/(kA)) = 1, top-face rise 0.422 K

The omitted terms in the normalised impedance add up to less than exp(−11² t/τ₁), which is 2.9 × 10⁻¹⁸ at the first time listed.

At t = 1 ms the square-root form gives 0.415, and its relative error is at most 0.12 %. The missing fraction reaches g = 0.01 at t_g = 13.2 ms.

What each route assumes

Both routes use constant k and C, a uniform power step, an adiabatic rim and an isothermal back face. The last premise means zero thermal resistance between wafer and chuck.

Route one also needs a steady profile to subtract and a Fourier theorem for continuous, piecewise smooth functions. It works directly with the step and does not require the value of Σ1/n².

Route two also needs superposition in time, so the material and the boundary conditions must not change during heating. Its images rely on two parallel plane faces, one insulated after each pulse and the other isothermal. It uses Poisson summation for a Gaussian and the known sum π²/6.

The difference shows when I replace the isothermal back by a contact of finite conductance H per area, with −k ∂θ/∂z = Hθ at z = L. The reflection argument that fixed the signs (−1)ᵐ then no longer applies. In route one the steady profile becomes (P/(kA))(L − z + k/H), and the mode condition becomes

q tan(qL) = H/k.

On 0 < qL < π/2 the left side rises from zero without bound, so the first root lies below π/(2L). The slowest time constant, 1/(αq²), is therefore longer than τ₁. For this wafer model, τ₁ is the lower limit of the slowest time constant, approached as H → ∞.